\section*{Orthogonality and back-coupling of 6j symbols, derived in two ways}

\section{What fails without the sum rules}

Take three spins $1/2$ with total spin $J=1/2$, and let spins 2 and 3 form a singlet. What is the probability that spins 1 and 2 form a singlet? For $M=+1/2$ the two states are
\begin{align*}
|(12)0,3\rangle&=\tfrac{1}{\sqrt2}\left(|\uparrow\downarrow\uparrow\rangle-|\downarrow\uparrow\uparrow\rangle\right),\\
|1,(23)0\rangle&=\tfrac{1}{\sqrt2}\left(|\uparrow\uparrow\downarrow\rangle-|\uparrow\downarrow\uparrow\rangle\right).
\end{align*}
They share the component $|\uparrow\downarrow\uparrow\rangle$, with opposite signs, so the overlap is $-1/2$ and the probability is $1/4$.

The same amplitude can be found by way of the third pair, spins 1 and 3. Its intermediate values 0 and 1 contribute $1/4$ and $3/4$ in magnitude. Added without regard to sign they give $1$, which would make the singlet (12) certain whenever (23) is a singlet. With the correct alternating sign they give $1/4-3/4=-1/2$.

Two rules keep such calculations consistent. Orthogonality makes the probabilities of all values of one pair momentum add to one. Racah's back-coupling rule fixes the signs with which paths through a third pair interfere. Both are derived below, first from complete sets of three-body states and then from properties of pairs.

\section{Conventions and statement}

Let $j_1,j_2,j_3$ be commuting angular momenta with total $J$, in units of $\hbar$. Write
\[
e=j_{12},\qquad f=j_{23},\qquad g=j_{13},\qquad [x]=2x+1 .
\]
A triad $(a\,b\,c)$ is allowed if $|a-b|\le c\le a+b$ and $a+b+c$ is an integer.

The starting point is the theorem for coupling two momenta. The product of $a$ and $b$ contains each allowed $c$ once and nothing else. Its coupled states are
\[
|(ab)c\gamma\rangle=\sum_{\alpha\beta}C^{c\gamma}_{a\alpha,b\beta}\,|a\alpha\rangle|b\beta\rangle .
\]
With real coefficients, orthonormality and completeness read
\begin{equation}
\sum_{\alpha\beta}C^{c\gamma}_{a\alpha,b\beta}C^{c'\gamma'}_{a\alpha,b\beta}=\delta_{cc'}\delta_{\gamma\gamma'},\qquad
\sum_{c\gamma}C^{c\gamma}_{a\alpha,b\beta}C^{c\gamma}_{a\alpha',b\beta'}=\delta_{\alpha\alpha'}\delta_{\beta\beta'} .
\label{pair}
\end{equation}
The Condon--Shortley convention makes the component with $\alpha=a$ positive in the state $\gamma=c$. It also makes the ladder operators act with positive factors.

Three schemes are used, each for given $J,M$:
\[
|A_e\rangle=|(j_1j_2)e,j_3\rangle,\quad
|B_f\rangle=|j_1,(j_2j_3)f\rangle,\quad
|C_g\rangle=|(j_1j_3)g,j_2\rangle .
\]
The order of the labels is the order of coupling. With $\sigma=j_1+j_2+j_3+J$, the 6j symbol is defined by
\begin{equation}
\langle A_e|B_f\rangle=(-1)^\sigma\sqrt{[e][f]}
\begin{Bmatrix}j_1&j_2&e\\j_3&J&f\end{Bmatrix},
\label{def}
\end{equation}
and likewise for any relabelling of the three momenta. It is zero unless $(j_1j_2e)$, $(e\,j_3J)$, $(j_2j_3f)$ and $(j_1fJ)$ are all allowed. The number $\sigma$ is an integer, because $J$ differs from $j_1+j_2+j_3$ by an integer and $2(j_1+j_2+j_3)$ is an integer.

The orthogonality relation, for allowed $f$ and $f'$, is
\begin{equation}
\sum_e[e][f]
\begin{Bmatrix}j_1&j_2&e\\j_3&J&f\end{Bmatrix}
\begin{Bmatrix}j_1&j_2&e\\j_3&J&f'\end{Bmatrix}=\delta_{ff'} .
\label{orth}
\end{equation}
The back-coupling rule is
\begin{equation}
\sum_g(-1)^{e+f+g}[g]
\begin{Bmatrix}j_2&j_1&e\\j_3&J&g\end{Bmatrix}
\begin{Bmatrix}j_1&j_3&g\\j_2&J&f\end{Bmatrix}
=\begin{Bmatrix}j_1&j_2&e\\j_3&J&f\end{Bmatrix}.
\label{back}
\end{equation}

\subsection{The sign of an exchange}

The signs in (\ref{back}) come from the order in which two momenta are coupled. Expand the highest state of a pair as
\[
|(ab)cc\rangle=\sum_{i=0}^{n}x_i\,|a,a-i\rangle|b,c-a+i\rangle,\qquad n=a+b-c .
\]
The raising operator annihilates it. The component of that condition along $|a,a-i\rangle|b,c-a+i+1\rangle$ is
\[
x_{i+1}u_i+x_iv_i=0,\qquad u_i,v_i>0,
\]
where $u_i$ and $v_i$ are the ladder factors for raising $a$ and $b$. The $x_i$ therefore alternate in sign. Since $x_0>0$, the last one, $x_n$, has sign $(-1)^n$.

The last component has $m_b=b$. In $|(ba)cc\rangle$ it is this component that the convention makes positive. Both vectors are normalized highest states of the same $c$, which occurs once, so they differ by the sign $(-1)^n$. Lowering multiplies both by equal factors, and for every $\gamma$
\begin{equation}
|(ab)c\gamma\rangle=(-1)^{a+b-c}|(ba)c\gamma\rangle .
\label{swap}
\end{equation}

\section{First derivation: complete three-body bases}

\subsection{Overlaps and orthogonality}

Coupling $j_1$ with $j_2$ is a unitary change of basis, and coupling each resulting $e$ with $j_3$ is another. The states $|A_e;JM\rangle$ for all $e,J,M$ are thus an orthonormal basis of the whole product space. Those with one given $J,M$ span the corresponding common eigenspace of $\mathbf J^2$ and $J_z$. The same argument applies to $B$ and $C$, so all three schemes span the same space and have equally many labels.

The overlaps do not depend on $M$. For $M>-J$, let $\lambda^2=J(J+1)-M(M-1)$. Then
\begin{align*}
\langle A_e;M-1|B_f;M-1\rangle
&=\lambda^{-2}\langle A_e;M|J_+J_-|B_f;M\rangle\\
&=\langle A_e;M|B_f;M\rangle ,
\end{align*}
because $J_+J_-=\mathbf J^2-J_z^2+J_z$ has the value $\lambda^2$ on these states. This is why $M$ is absent from (\ref{def}).

Now insert the complete set $A$ between two $B$ states. The overlaps are real, so
\[
\delta_{ff'}=\sum_e\langle B_f|A_e\rangle\langle A_e|B_{f'}\rangle
=\sum_e\langle A_e|B_f\rangle\langle A_e|B_{f'}\rangle .
\]
Substitution of (\ref{def}) gives
\[
\delta_{ff'}=(-1)^{2\sigma}\sqrt{[f][f']}\sum_e[e]
\begin{Bmatrix}j_1&j_2&e\\j_3&J&f\end{Bmatrix}
\begin{Bmatrix}j_1&j_2&e\\j_3&J&f'\end{Bmatrix}.
\]
The sign is $+1$ because $\sigma$ is an integer. For $f=f'$ the square root is $[f]$. For $f\ne f'$ the sum must vanish, so its nonzero prefactor may be replaced by $[f]$. This proves (\ref{orth}).

Physically, $\langle A_e|B_f\rangle^2$ is the probability of finding $e$ in a state prepared with $f$. The diagonal part of (\ref{orth}) says that these probabilities add to one. If $f$ is forbidden there is no state $B_f$, every symbol in the sum is zero, and the sum is $0$ even for $f=f'$.

\subsection{Composition and back-coupling}

Inserting the complete set $C$ instead gives
\begin{equation}
\langle A_e|B_f\rangle=\sum_g\langle A_e|C_g\rangle\langle C_g|B_f\rangle .
\label{comp}
\end{equation}
Each factor on the right must be brought to the form (\ref{def}). For the first, (\ref{swap}) gives
\begin{align*}
|A_e\rangle&=(-1)^{j_1+j_2-e}|(j_2j_1)e,j_3\rangle,\\
|C_g\rangle&=(-1)^{g+j_2-J}|j_2,(j_1j_3)g\rangle .
\end{align*}
The overlap of the reordered states is (\ref{def}) with $j_1$ and $j_2$ interchanged and $g$ in place of $f$; it carries the sign $(-1)^\sigma$. The total exponent is
\begin{align*}
&(j_1+j_2-e)+(g+j_2-J)+(j_1+j_2+j_3+J)\\
&\qquad=2j_1+3j_2+j_3-e+g\\
&\qquad=(j_2+j_3+e+g)+2(j_1+j_2-e).
\end{align*}
The last term is even, since $j_1+j_2-e$ is an integer. Hence
\begin{equation}
\langle A_e|C_g\rangle=(-1)^{j_2+j_3+e+g}\sqrt{[e][g]}
\begin{Bmatrix}j_2&j_1&e\\j_3&J&g\end{Bmatrix}.
\label{ac}
\end{equation}
For the second factor, exchange the inner pair of $B$:
\[
|B_f\rangle=(-1)^{j_2+j_3-f}|j_1,(j_3j_2)f\rangle .
\]
Definition (\ref{def}) with $j_2$ and $j_3$ interchanged then gives
\begin{equation}
\langle C_g|B_f\rangle=(-1)^{j_2+j_3-f+\sigma}\sqrt{[g][f]}
\begin{Bmatrix}j_1&j_3&g\\j_2&J&f\end{Bmatrix}.
\label{cb}
\end{equation}

Put (\ref{def}), (\ref{ac}) and (\ref{cb}) into (\ref{comp}). The factors $(-1)^\sigma\sqrt{[e][f]}$ cancel, and the two roots $\sqrt{[g]}$ combine to $[g]$. The remaining exponent is
\begin{align*}
(j_2+j_3+e+g)+(j_2+j_3-f)&=2(j_2+j_3)+e+g-f\\
&=(e+f+g)+2(j_2+j_3-f).
\end{align*}
Again the last term is even, and (\ref{back}) follows. If $e$ or $f$ is forbidden, the division is not available. The right side of (\ref{back}) is then zero by definition, and so is every term on the left: a forbidden $e$ breaks $(j_1j_2e)$ or $(e\,j_3J)$ in the first symbol, and a forbidden $f$ breaks $(j_2j_3f)$ or $(j_1fJ)$ in the second.

\section{Second derivation: pairs and rotational symmetry}

This derivation does not begin with a complete set of three-body states. It uses the pair relations (\ref{pair}) and the fact that two momenta couple to a given $J$ at most once.

\subsection{Projection onto a pair}

Let $\Psi_M$ be three-body states that form a standard multiplet of spin $J$: $J_z$ and $J_\pm$ act on them with the usual factors. Choose a pair $(a,b)$, a value $p$ of its momentum, and call the remaining momentum $s$. Then
\begin{equation}
\sum_{\alpha\beta}C^{p\mu}_{a\alpha,b\beta}\,\Psi_M(\alpha,\beta,m_s)
=r\,C^{JM}_{p\mu,s m_s},\qquad
r=\langle(ab)p,s;JM|\Psi_M\rangle ,
\label{proj}
\end{equation}
and $r$ does not depend on $M$.

To prove this, consider the map $K=\sum_\mu|p\mu\rangle\langle(ab)p\mu|$, which replaces the pair by a single momentum $p$. Both sets of vectors in $K$ respond to rotations in the same standard way. Applying $K$ after the pair's angular momentum operator is thus the same as applying the operator of $p$ after $K$. The projected states $K\Psi_M$ are therefore again a standard multiplet of spin $J$, or zero, now in the product of $p$ and $s$.

That product contains $J$ at most once. The projected highest state is then a number $r$ times $|(ps)JJ\rangle$, and lowering carries the same $r$ to every $M$. If $(p\,s\,J)$ is not allowed, the projection is zero. Multiplying (\ref{proj}) by $C^{JM}_{p\mu,sm_s}$ and summing over $\mu,m_s$ identifies $r$ as the stated overlap.

\subsection{Orthogonality again}

Let $b_f(m_1m_2m_3)$ be the components of $|B_f;JM\rangle$. Projection onto the pair (12) gives
\[
\sum_{m_1m_2}C^{e\mu}_{j_1m_1,j_2m_2}b_f(m_1m_2m_3)
=\langle A_e|B_f\rangle\,C^{JM}_{e\mu,j_3m_3} .
\]
Multiply this by the same equation for $f'$, with primed summation variables, and sum over $e,\mu,m_3$. On the right, the sum over $\mu,m_3$ of the squared coefficient is 1, which leaves
\[
\sum_e\langle A_e|B_f\rangle\langle A_e|B_{f'}\rangle .
\]
On the left, the completeness relation in (\ref{pair}) sets $m_1'=m_1$ and $m_2'=m_2$, which leaves
\[
\sum_{m_1m_2m_3}b_f(m_1m_2m_3)\,b_{f'}(m_1m_2m_3)=\delta_{ff'} .
\]
The last equality uses orthonormality of the pair (23) and then of $j_1$ with $f$. Completeness needs every $e$ allowed by $j_1,j_2$, including values that cannot couple with $j_3$ to $J$. For those the projection vanishes, so they add nothing. Inserting (\ref{def}) gives (\ref{orth}) as before.

\subsection{Back-coupling again}

Project $B_f$ onto the pair (13):
\[
\sum_{m_1m_3}C^{g\mu}_{j_1m_1,j_3m_3}b_f(m_1m_2m_3)
=\langle C_g|B_f\rangle\,C^{JM}_{g\mu,j_2m_2} .
\]
Multiply by $C^{g\mu}_{j_1m_1',j_3m_3'}$ and sum over $g,\mu$. Pair completeness removes the sum on the left. On the right, the two coefficients form the components $c_g$ of $|C_g;JM\rangle$:
\begin{equation}
b_f(m_1'm_2m_3')=\sum_g\langle C_g|B_f\rangle\,c_g(m_1'm_2m_3') .
\label{expand}
\end{equation}
Now project both sides onto the pair (12) with momentum $e$. By (\ref{proj}),
\[
\langle A_e|B_f\rangle C^{JM}_{e\mu,j_3m_3}
=\sum_g\langle C_g|B_f\rangle\langle A_e|C_g\rangle C^{JM}_{e\mu,j_3m_3} .
\]
For allowed $e$ some coefficient $C^{JM}_{e\mu,j_3m_3}$ is nonzero. Dividing by it gives (\ref{comp}), and the exchange signs in (\ref{ac}) and (\ref{cb}) turn it into (\ref{back}).

\section{What each derivation assumes}

Both derivations use the two-momentum theorem and real coefficients. Both need the exchange rule (\ref{swap}) for back-coupling, but not for orthogonality. Neither uses the symmetries of the 6j symbol under permutation of its columns.

The first derivation applies the two-momentum theorem twice to show that each scheme is a complete orthonormal basis at fixed $J,M$. The sum rules are then two matrix statements: a real unitary matrix times its transpose is the identity, and successive changes of basis multiply. The second uses the same pair completeness directly, on one pair at a time, and obtains the rest from rotational symmetry. Its equation (\ref{expand}) shows that each $B_f$ lies in the span of the $C_g$, which is the part of three-body completeness that back-coupling needs.

They also respond differently to a change of conditions. If a product contained the same $J$ several times, the number $r$ in (\ref{proj}) would become a set of numbers. The first derivation would need an extra label on each basis state, and its matrix statements would keep their form. If the phases made the overlaps complex, orthogonality would need a complex conjugate on one factor. In either derivation, leaving out an allowed intermediate value destroys completeness, and the rules then fail in general.

A simple limit is $j_3=0$. Then $e=J$, $f=j_2$, and both schemes are the same state, with overlap $+1$. Equation (\ref{def}) gives
\[
\begin{Bmatrix}j_1&j_2&J\\0&J&j_2\end{Bmatrix}
=\frac{(-1)^{j_1+j_2+J}}{\sqrt{[J][j_2]}} ,
\]
and the orthogonality sum has one term, equal to 1.

\section{A worked case with three states}

Take $j_1=1$, $j_2=3/2$, $j_3=2$, $J=5/2$. The allowed values are $e=1/2,3/2,5/2$, $f=3/2,5/2,7/2$ and $g=1,2,3$. Here $\sigma=7$, so $(-1)^\sigma=-1$. Building the coupled states numerically with ladder operators and taking their overlaps gives, with labels increasing downwards and to the right,
\begin{align*}
\langle A_e|B_f\rangle&=\begin{pmatrix}0.2582&-0.5164&0.8165\\-0.6110&0.5674&0.5521\\0.7483&0.6414&0.1690\end{pmatrix},\\
\langle A_e|C_g\rangle&=\begin{pmatrix}0.5477&0.6236&0.5578\\0.6481&0.1054&-0.7542\\0.5292&-0.7746&0.3464\end{pmatrix},\\
\langle C_g|B_f\rangle&=\begin{pmatrix}0.1414&0.4243&0.8944\\-0.4830&-0.7591&0.4364\\0.8641&-0.4938&0.0976\end{pmatrix}.
\end{align*}
The exact 6j values below come from Racah's finite algebraic sum, which is not derived here and enters neither proof.

For $f=7/2$ the symbols with $e=1/2,3/2,5/2$ are $-\sqrt6/12$, $-\sqrt{105}/105$ and $-\sqrt{105}/420$. With $[f]=8$, the diagonal sum in (\ref{orth}) is
\[
2\cdot8\cdot\frac{6}{144}+4\cdot8\cdot\frac{105}{105^2}+6\cdot8\cdot\frac{105}{420^2}
=\frac23+\frac{32}{105}+\frac1{35}=1 .
\]
These terms are the probabilities of the three values of $e$. For $f'=3/2$ the symbols are $-\sqrt{30}/60$, $\sqrt{21}/30$ and $-\sqrt{21}/30$, and the off-diagonal sum is
\[
\frac{10\sqrt5}{75}-\frac{16\sqrt5}{75}+\frac{6\sqrt5}{75}=0 .
\]
The value $f=1/2$ is allowed by $j_2,j_3$ but cannot couple with $j_1=1$ to $J=5/2$. Its sum is 0.

For back-coupling take $e=5/2$, $f=7/2$. The signs $(-1)^{e+f+g}$ for $g=1,2,3$ are $-,+,-$. The first symbols in (\ref{back}) are $-\sqrt{14}/30$, $-\sqrt2/10$ and $-\sqrt{14}/70$, and the second symbols are $-\sqrt{30}/30$, $-\sqrt{210}/210$ and $-\sqrt{30}/420$. All six are negative, so each product of two symbols is positive, and in terms of their magnitudes (\ref{back}) reads
\begin{align*}
&-3\,\frac{\sqrt{14}}{30}\frac{\sqrt{30}}{30}
+5\,\frac{\sqrt2}{10}\frac{\sqrt{210}}{210}
-7\,\frac{\sqrt{14}}{70}\frac{\sqrt{30}}{420}\\
&\qquad=\sqrt{105}\left(-\frac1{150}+\frac1{210}-\frac1{2100}\right)
=-\frac{\sqrt{105}}{420}=-0.02440 .
\end{align*}
This is the symbol already used for $e=5/2$, $f=7/2$. By (\ref{def}) the amplitude is $-\sqrt{6\cdot8}\,(-0.02440)=0.1690$, the last entry of the first matrix.

The same amplitude as a sum over paths is
\[
0.5292\cdot0.8944-0.7746\cdot0.4364+0.3464\cdot0.0976=0.169 ,
\]
with probability $0.029$. If $g$ were measured on the way, the probabilities of the paths would add instead:
\[
0.280\cdot0.800+0.600\cdot0.190+0.120\cdot0.010=0.339 .
\]
The difference is the interference between paths, whose signs the back-coupling rule fixes.
